# Chirality and Born conductivity of graphene with scalar disorder

A massless Dirac carrier has a spinor tied to its direction of motion. For short-range scalar disorder that stays within one valley, this makes the transport time twice the quantum lifetime. The conductivity for such disorder is independent of carrier density because the scattering rate is proportional to the Fermi wavevector $k_F$, through the density of states. The derivation below keeps a finite disorder range $\xi$ and then takes $k_F\xi\to0$. At each **Predict**, cover the lines that follow and commit to an answer.

## 1. Premises and conventions

**Carriers.** In one valley and for one spin,

$$H_0=\hbar v(\sigma_xk_x+\sigma_yk_y),$$

where $\sigma_x,\sigma_y$ act on the two sublattice amplitudes. The other valley has $k_x$ replaced by $-k_x$. There are two spins and two valleys, hence four flavours. The Fermi energy is positive, $E_F=\hbar vk_F$, and the temperature is zero. The electron charge is $-e$ with $e>0$.

**Disorder.** A periodic box of area $A$ holds $N_i=n_iA$ scatterers at independent, uniformly distributed positions $\mathbf R_j$. The potential is

$$V(\mathbf r)=\sum_j u(\mathbf r-\mathbf R_j),\qquad u(\mathbf r)=\frac{V_0}{\pi\xi^2}e^{-r^2/\xi^2}.$$

It multiplies the identity in sublattice, valley and spin space, so it changes neither valley nor spin. Since $\int u\,d^2r=V_0$, the strength $V_0$ is an energy times an area. For $\xi\to0$ at fixed $V_0$, each scatterer becomes $V_0\delta(\mathbf r-\mathbf R_j)$.

**Transport.** Scattering is treated to lowest order in $V$ by Fermi's golden rule. Successive collisions are independent, so the Boltzmann equation applies. The electric field is uniform and weak, the response is linear, and $A\to\infty$ at fixed $n_i$.

The covariance of the potential at two points a distance $r$ apart is, for large $A$, $n_i$ times the overlap integral of two displaced profiles:

$$C(r)=n_i\int u(\mathbf r')\,u(\mathbf r'+\mathbf r)\,d^2r'=\frac{n_iV_0^2}{2\pi\xi^2}e^{-r^2/(2\xi^2)}.$$

This is a Gaussian-correlated potential with correlation length $\xi$.

## 2. The spinor overlap

Write $\mathbf k=k(\cos\varphi,\sin\varphi)$. Then

$$H_0=\hbar vk\begin{pmatrix}0&e^{-i\varphi}\\e^{i\varphi}&0\end{pmatrix},\qquad
\chi_\varphi=\frac1{\sqrt2}\begin{pmatrix}1\\e^{i\varphi}\end{pmatrix}.$$

Multiplying the matrix into $\chi_\varphi$ returns $\chi_\varphi$, so this spinor has energy $+\hbar vk$.

**Predict.** A carrier turns by $\theta=\varphi'-\varphi$. What is the squared overlap of its old and new spinors at $\theta=0$ and at $\theta=\pi$?

The overlap is

$$\chi_{\varphi'}^\dagger\chi_\varphi=\frac{1+e^{-i\theta}}2=e^{-i\theta/2}\cos\frac\theta2 .$$

Its squared modulus is the chirality factor

$$F(\theta)=\cos^2\frac\theta2=\frac{1+\cos\theta}2 .$$

It equals 1 for forward scattering and 0 for backscattering. In the other valley, reversing $k_x$ replaces $\varphi$ by $\pi-\varphi$. The angle difference changes sign, and $F$ is even, so all four flavours have the same factor.

## 3. The disorder-averaged matrix element

The normalised plane-wave states are $\chi_\varphi e^{i\mathbf k\cdot\mathbf r}/\sqrt A$. With $\mathbf q=\mathbf k'-\mathbf k$,

$$\langle\mathbf k'|V|\mathbf k\rangle=\frac1A\,\chi_{\varphi'}^\dagger\chi_\varphi\;\tilde u(q)\sum_je^{-i\mathbf q\cdot\mathbf R_j},$$

where the Fourier transform of the profile is

$$\tilde u(q)=\int u(\mathbf r)e^{-i\mathbf q\cdot\mathbf r}d^2r=V_0e^{-q^2\xi^2/4}.$$

**Predict.** After averaging over positions, does the squared sum of phases grow as $N_i$ or as $N_i^2$?

The squared sum has $N_i$ diagonal terms, each equal to 1. Each off-diagonal term contains the average of $e^{-i\mathbf q\cdot\mathbf R}$ over the box. This vanishes for every nonzero $\mathbf q$ allowed by the periodic boundary conditions. The result is $N_i$, and therefore

$$\overline{|\langle\mathbf k'|V|\mathbf k\rangle|^2}=\frac{n_iV_0^2}{A}\,F(\theta)\,e^{-q^2\xi^2/2}.$$

The term $\mathbf q=0$ leaves the state unchanged and causes no scattering.

The potential is static, so $k'=k$ and $q=2k\sin(\theta/2)$. Hence

$$\frac{q^2\xi^2}2=2k^2\xi^2\sin^2\frac\theta2=x(1-\cos\theta),\qquad x=(k\xi)^2 .$$

## 4. The quantum lifetime

The golden-rule rate from $\mathbf k$ to $\mathbf k'$ is

$$w_{\mathbf k'\mathbf k}=\frac{2\pi}\hbar\,\frac{n_iV_0^2}{A}\,F(\theta)\,e^{-x(1-\cos\theta)}\,\delta(\hbar vk'-\hbar vk).$$

The quantum lifetime $\tau_q$ is defined by the total rate, $1/\tau_q=\sum_{\mathbf k'}w_{\mathbf k'\mathbf k}$. For large $A$ the sum becomes

$$\frac1A\sum_{\mathbf k'}\to\int\frac{k'\,dk'}{2\pi}\int_0^{2\pi}\frac{d\theta}{2\pi}.$$

The radial integral over the delta function gives the density of states per flavour,

$$\nu_1=\frac{k}{2\pi\hbar v}.$$

Let $\langle\cdots\rangle$ denote the average over $\theta$ from 0 to $2\pi$, and define the dimensionless disorder strength

$$K=\frac{n_iV_0^2}{(\hbar v)^2}.$$

Then

$$\frac1{\tau_q}=\frac{2\pi}\hbar n_iV_0^2\nu_1\left\langle F e^{-x(1-\cos\theta)}\right\rangle
=Kvk\left\langle F e^{-x(1-\cos\theta)}\right\rangle .$$

**Predict.** What is the angular average for $x\to0$?

The exponential tends to 1 and the average of $\cos\theta$ is zero. Thus $\langle F\rangle=1/2$ and

$$\frac1{\tau_q}=\frac{Kvk}2\qquad(k\xi\to0).$$

## 5. The transport time from the Boltzmann equation

Let the field $\mathcal E$ point along $x$. The force on an electron is $-e\mathcal E$, so the steady-state equation for the occupation $f_{\mathbf k}$ is

$$-\frac{e\mathcal E}\hbar\frac{\partial f_{\mathbf k}}{\partial k_x}=\sum_{\mathbf k'}w_{\mathbf k'\mathbf k}(f_{\mathbf k'}-f_{\mathbf k}).$$

The rates are symmetric in $\mathbf k$ and $\mathbf k'$, so the products $f_{\mathbf k}f_{\mathbf k'}$ from Pauli blocking have cancelled on the right.

To first order in the field, the left side contains the equilibrium function $f_0(\varepsilon)$, with $\varepsilon=\hbar vk$:

$$\frac{\partial f_0}{\partial k_x}=\hbar v\cos\varphi\,\frac{df_0}{d\varepsilon}.$$

This suggests the trial form $f=f_0+a(\varepsilon)\cos\varphi$.

**Predict.** Which weight multiplies $w_{\mathbf k'\mathbf k}$ when this form is inserted on the right?

The function $f_0$ cancels because the energy is conserved. With $\varphi'=\varphi+\theta$,

$$\cos\varphi'-\cos\varphi=-(1-\cos\theta)\cos\varphi-\sin\theta\sin\varphi .$$

The rate is even in $\theta$, so the term with $\sin\theta$ sums to zero. The right side becomes $-a\cos\varphi/\tau_{tr}$, where

$$\frac1{\tau_{tr}}=\sum_{\mathbf k'}w_{\mathbf k'\mathbf k}(1-\cos\theta)
=Kvk\left\langle F(1-\cos\theta)e^{-x(1-\cos\theta)}\right\rangle .$$

The trial form thus solves the equation, with

$$a=e\mathcal Ev\tau_{tr}\frac{df_0}{d\varepsilon}.$$

**Predict.** For $x\to0$, is $\tau_{tr}$ shorter than, equal to or longer than $\tau_q$?

The chirality factor and the transport weight combine into

$$F(1-\cos\theta)=\frac{(1+\cos\theta)(1-\cos\theta)}2=\frac{\sin^2\theta}2 ,$$

whose average is $1/4$. Therefore

$$\frac1{\tau_{tr}}=\frac{Kvk}4,\qquad \tau_{tr}=2\tau_q\qquad(k\xi\to0).$$

The weight $1-\cos\theta$ is largest at $\theta=\pi$, where $F$ vanishes. If $F$ were replaced by 1, both averages would be 1 and the two times would be equal.

## 6. From the transport time to the conductivity

An electron moves with velocity $v$ along $\mathbf k$, so its $x$ component is $v\cos\varphi$. The four flavours carry the current density

$$j=-4e\int d\varepsilon\,\nu_1(\varepsilon)\,v\,a(\varepsilon)\,\langle\cos^2\varphi\rangle ,$$

where the last average runs over the direction $\varphi$ and equals $1/2$. At zero temperature $-df_0/d\varepsilon=\delta(\varepsilon-E_F)$. With $a$ inserted,

$$\sigma=\frac j{\mathcal E}=2e^2v^2\nu_1(E_F)\,\tau_{tr}(E_F).$$

Now use $\nu_1=k_F/(2\pi\hbar v)$, $h=2\pi\hbar$ and the transport mean free path $l=v\tau_{tr}$:

$$\sigma=\frac{e^2k_Fv\tau_{tr}}{\pi\hbar}=\frac{2e^2}{h}k_Fl .$$

**Predict.** How does $k_Fl$ depend on $k_F$ for $k_F\xi\to0$?

The rate $1/\tau_{tr}$ is proportional to $k_F$, through the density of states. The mean free path is then $l=4/(Kk_F)$, and $k_Fl=4/K$ contains no $k_F$. The conductivity is

$$\boxed{\;\sigma_0=\frac{2e^2}{h}\,\frac4K=\frac{8e^2}{h}\,\frac{(\hbar v)^2}{n_iV_0^2}\qquad(k_F\xi\to0)\;}$$

The carrier density counts the filled states of all four flavours:

$$n=4\int_0^{k_F}\frac{k\,dk}{2\pi}=\frac{k_F^2}\pi .$$

Because $\sigma_0$ contains no $k_F$, it does not depend on $n$. Replacing $F$ by 1 would raise the transport average from $1/4$ to 1 and divide $\sigma_0$ by 4.

## 7. Finite correlation length

For finite $k_F\xi$ set $x=(k_F\xi)^2$.

**Predict.** Does a longer correlation length at fixed $K$ and $k_F$ raise or lower the conductivity?

The factor $e^{-x(1-\cos\theta)}$ decreases with $x$ at every angle except $\theta=0$. The transport rate therefore falls and $\sigma$ rises. To obtain its value, use the modified Bessel functions for $m=0$ and $m=1$,

$$I_m(x)=\left\langle e^{x\cos\theta}\cos m\theta\right\rangle .$$

The average for the quantum lifetime follows directly:

$$\left\langle Fe^{-x(1-\cos\theta)}\right\rangle=\frac{e^{-x}}2\,[I_0(x)+I_1(x)].$$

For the transport time, note that $\sin\theta\,e^{x\cos\theta}=-\frac1x\frac{d}{d\theta}e^{x\cos\theta}$. Integration by parts over a full period leaves no boundary term, so

$$\left\langle\sin^2\theta\,e^{x\cos\theta}\right\rangle=\frac1x\left\langle\cos\theta\,e^{x\cos\theta}\right\rangle=\frac{I_1(x)}x .$$

The transport average is thus $e^{-x}I_1(x)/(2x)$. Dividing the two averages gives

$$\frac{\tau_{tr}}{\tau_q}=x\left[1+\frac{I_0(x)}{I_1(x)}\right].$$

The conductivity is inversely proportional to the transport average, which is $1/4$ at $x\to0$. Hence

$$\frac{\sigma}{\sigma_0}=\frac{1/4}{e^{-x}I_1(x)/(2x)}=\frac{x\,e^x}{2I_1(x)} .$$

**Predict.** What is the first density-dependent correction at small $k_F\xi$?

The series $I_0=1+x^2/4+\dots$ and $I_1=x/2+x^3/16+\dots$ recover $\tau_{tr}/\tau_q\to2$. They also give

$$\frac\sigma{\sigma_0}=1+x+O(x^2)=1+\pi n\xi^2+O(n^2\xi^4).$$

The density independence therefore belongs to the limit $k_F\xi\to0$; at finite $\xi$ the first correction is linear in $n$.

## 8. Numerical illustration

Consider a model graphene sheet with an assumed velocity $v$ of 10⁶ m/s. Its disorder has an assumed scatterer density $n_i$ of 10¹³ cm⁻², an assumed strength $V_0$ of 1 eV nm² and an assumed correlation length $\xi$ of 5 nm. The carrier density is varied so that $k_F\xi$ runs from 0.1 to 3.

First, $\hbar v$ is 0.658 eV nm, which gives $K$ = 0.231. In the short-range limit, $k_Fl=4/K$ is 17.3, and $\sigma_0$ is 34.7 in units of $e^2/h$.

**Predict.** In which row of the table will the conductivity be closest to $\sigma_0$?

For each row, $k_F$ is the chosen $k_F\xi$ divided by $\xi$, the density is $n=k_F^2/\pi$, and the ratios follow from the Bessel formulas with $x=(k_F\xi)^2$.

| $k_F\xi$ | $n$ (cm⁻²) | $\tau_{tr}/\tau_q$ | $\sigma/\sigma_0$ | $\sigma$ ($e^2/h$) |
|---|---|---|---|---|
| 0.1 | 1.27 × 10¹⁰ | 2.01 | 1.01 | 35.0 |
| 0.3 | 1.15 × 10¹¹ | 2.09 | 1.09 | 37.9 |
| 1 | 1.27 × 10¹² | 3.24 | 2.40 | 83.4 |
| 3 | 1.15 × 10¹³ | 18.5 | 35.4 | 1230 |

The first row is closest: its conductivity exceeds $\sigma_0$ by 1.0 percent. Down the table the Gaussian factor suppresses large-angle scattering, and both ratios increase. From the first row to the last, the density grows by a factor of 900 and the conductivity of this model by a factor of 35.0. With delta scatterers of the same $K$, the conductivity would stay at $\sigma_0$ over the same density range.